**Competing Weibull failures: where the cumulative hazards cross**

The program tests the crossing time $t_*=(\eta_2^{\beta_2}/\eta_1^{\beta_1})^{1/(\beta_2-\beta_1)}$ of two cumulative hazards $H_i=(t/\eta_i)^{\beta_i}$, where $\beta_i$ is the slope and $\eta_i$ the scale of the extrinsic ($i=1$) and intrinsic ($i=2$) mode. It forms the hazard rates by differencing the distribution functions, integrates them numerically and finds the crossing by root search. It asserts that this agrees with the formula, and that the sign of $H_2-H_1$ changes only at $t_*$ on a grid of times from 1 h to $1.5\times10^5$ h. Both roads give 63096 h, with a common cumulative hazard of 0.2512. A simulation of 400000 parts, analysed by counting failures over parts still at risk, gives 63013 h, and one of chips with four cells gives 62900 h. Further assertions cover the time of equal hazard rates, the least total rate, the failures caused by each mode and the sensitivities to the two scales. The last part of the output shows how the crossing moves for a defective fraction of 0.1, a warmer chip, a narrower gap and a lower intrinsic slope.

## Verification by program

```python
"""
Result under test: two independent competing Weibull failure modes,
F(t) = 1 - exp(-(t/scale)**slope), have cumulative hazards that are equal
at one time after t = 0 only,
    t_cross = (scale_int**b_int / scale_ext**b_ext)**(1/(b_int - b_ext)),
which is near 6.3e4 hours for the slopes and scales below.
ext = extrinsic (defects), int = intrinsic (wear-out); times in hours.
Hazard rate = density / survival; cumulative hazard = its time integral.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import weibull_min

b_ext, scale_ext = 0.5, 1.0e6
b_int, scale_int = 3.0, 1.0e5
EXT, INT = (b_ext, scale_ext), (b_int, scale_int)
nodes, weights = np.polynomial.legendre.leggauss(200)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- derived formulas -------------------------------------------------
def cross_formula(ext, int_):
    (b1, s1), (b2, s2) = ext, int_
    return np.exp((b2 * np.log(s2) - b1 * np.log(s1)) / (b2 - b1))


def cum_formula(t, mode):
    return (t / mode[1]) ** mode[0]


# ---- independent road: from the distribution function -----------------
def survival(t, mode):
    return weibull_min.sf(t, mode[0], scale=mode[1])


def rate_numeric(t, mode):
    """Central difference of F divided by the survival."""
    step = 1e-4
    up = weibull_min.cdf(t * (1 + step), mode[0], scale=mode[1])
    down = weibull_min.cdf(t * (1 - step), mode[0], scale=mode[1])
    return (up - down) / (2 * step * t * survival(t, mode))


def integrate_from_zero(func, t):
    """Integral of func from 0 to t, in the variable ln(time)."""
    half_width = 30.0   # part left out is below exp(-30) for slope 0.5
    times = t * np.exp(half_width * (nodes - 1))
    return half_width * np.sum(weights * func(times) * times)


def cum_numeric(t, mode):
    return integrate_from_zero(lambda u: rate_numeric(u, mode), t)


def cross_numeric(ext, int_):
    return brentq(lambda t: cum_numeric(t, ext) - cum_numeric(t, int_),
                  1e3, 1.5e5, xtol=1e-4)


t_cross = cross_formula(EXT, INT)
h_cross = (scale_int / scale_ext) ** (b_ext * b_int / (b_int - b_ext))
assert close(cross_numeric(EXT, INT), t_cross, 1e-6)
assert close(t_cross, 6.3e4, 0.01)
assert close(cum_numeric(t_cross, EXT), h_cross, 1e-6)
assert close(cum_numeric(t_cross, INT), h_cross, 1e-6)

table_times = [1e4, t_cross, 1e5]
for t in table_times:
    for mode in (EXT, INT):
        assert close(cum_numeric(t, mode), cum_formula(t, mode), 1e-6)
# one crossing only: sign of the difference on a wide grid of times
grid = np.geomspace(1.0, 1.5e5, 400)
diff = np.array([cum_numeric(t, INT) - cum_numeric(t, EXT) for t in grid])
assert np.all(diff[grid < t_cross] < 0)
assert np.all(diff[grid > t_cross] > 0)

# ---- equal hazard rates and least total rate --------------------------
power = 1 / (b_int - b_ext)
t_rates = t_cross * (b_ext / b_int) ** power
t_least = t_cross * (b_ext * (1 - b_ext)
                     / (b_int * (b_int - 1))) ** power
t_rates_num = brentq(
    lambda t: rate_numeric(t, EXT) - rate_numeric(t, INT), 1e3, 1e5)
least = minimize_scalar(
    lambda x: 1e5 * (rate_numeric(np.exp(x), EXT)
                     + rate_numeric(np.exp(x), INT)),
    bounds=(np.log(1e3), np.log(1e5)), method="bounded",
    options={"xatol": 1e-7})
assert close(t_rates_num, t_rates, 1e-6)
assert close(np.exp(least.x), t_least, 1e-4)


# ---- failures actually caused by each mode ----------------------------
def caused(t, mode):
    return integrate_from_zero(
        lambda u: rate_numeric(u, mode) * survival(u, EXT)
        * survival(u, INT), t)


caused_ext, caused_int = caused(t_cross, EXT), caused(t_cross, INT)
t_counts = brentq(lambda t: caused(t, EXT) - caused(t, INT), 3e4, 1.5e5)
alone = 1 - np.exp(-h_cross)
together = 1 - np.exp(-2 * h_cross)
assert close(caused_ext + caused_int, together, 1e-6)
assert caused_ext > caused_int and t_counts > t_cross
t_one_percent = brentq(
    lambda t: 0.99 - survival(t, EXT) * survival(t, INT), 1e-2, 1e5)

# ---- simulated competing failures -------------------------------------
rng = np.random.default_rng(12345)


def cross_from_failures(times_ext, times_int):
    """Sum failures / parts at risk for each cause; find the crossing."""
    first = np.minimum(times_ext, times_int)
    order = np.argsort(first)
    by_int = (times_int < times_ext)[order]
    at_risk = np.arange(len(first), 0, -1)
    cum_ext = np.cumsum(~by_int / at_risk)
    cum_int = np.cumsum(by_int / at_risk)
    return first[order][np.nonzero(cum_ext >= cum_int)[0][-1]]


parts = 400000
sim_ext = scale_ext * rng.weibull(b_ext, parts)
sim_int = scale_int * rng.weibull(b_int, parts)
sim_first = np.minimum(sim_ext, sim_int)
failed = sim_first <= t_cross
t_cross_sim = cross_from_failures(sim_ext, sim_int)
# tolerances are about five standard errors of the sampling
assert close(t_cross_sim, t_cross, 0.01)
assert abs(np.mean(failed) - together) < 0.004
assert abs(np.mean(failed & (sim_ext < sim_int)) - caused_ext) < 0.004
assert abs(np.mean(failed & (sim_int < sim_ext)) - caused_int) < 0.004
assert close(np.quantile(sim_first, 0.01), t_one_percent, 0.16)

# area: a chip of several equal cells fails with its first cell
cells, chips = 4, 100000
chip_ext = scale_ext * rng.weibull(b_ext, (chips, cells)).min(axis=1)
chip_int = scale_int * rng.weibull(b_int, (chips, cells)).min(axis=1)
t_cross_area = cross_from_failures(chip_ext, chip_int)
chip_failed = 1 - np.exp(-2 * cells * h_cross)
assert close(t_cross_area, t_cross, 0.02)
assert abs(np.mean(np.minimum(chip_ext, chip_int) <= t_cross)
           - chip_failed) < 0.008

# ---- sensitivity to the two scales ------------------------------------
sens_int = b_int / (b_int - b_ext)
sens_ext = -b_ext / (b_int - b_ext)
d = 0.01
num_int = np.log(cross_numeric(EXT, (b_int, scale_int * np.exp(d)))
                 / cross_numeric(EXT, (b_int, scale_int * np.exp(-d))))
num_ext = np.log(cross_numeric((b_ext, scale_ext * np.exp(d)), INT)
                 / cross_numeric((b_ext, scale_ext * np.exp(-d)), INT))
assert close(num_int / (2 * d), sens_int, 1e-4)
assert close(num_ext / (2 * d), sens_ext, 1e-4)

# ---- neglected effects, with rough typical inputs ---------------------
# only a fraction of the parts carries defects
fraction = 0.1


def cum_fraction(t):
    return -np.log(1 - fraction + fraction * survival(t, EXT))


t_fraction = brentq(
    lambda t: cum_fraction(t) - cum_numeric(t, INT), 1e3, 1e5)
some_ext = np.where(rng.random(parts) < fraction,
                    scale_ext * rng.weibull(b_ext, parts), np.inf)
fresh_int = scale_int * rng.weibull(b_int, parts)
assert close(cross_from_failures(some_ext, fresh_int), t_fraction, 0.04)

# hotter use and a narrower gap shorten the scale by a factor
temperature, warming, activation = 378.0, 5.0, 0.7      # K, K, eV
k_ev = constants.k / constants.e
factor_heat = np.exp(activation / k_ev * (1 / (temperature + warming)
                                          - 1 / temperature))
voltage, gap, narrowing, gamma = 1.0, 30.0, 0.10, 4.0   # V, nm, -, cm/MV
mv_per_cm = 10.0                                        # 1 V/nm in MV/cm
field = mv_per_cm * voltage / gap
field_narrow = field / (1 - narrowing)
factor_gap = np.exp(-gamma * (field_narrow - field))
shifted = {}
for name, factor in (("heat", factor_heat), ("gap", factor_gap)):
    only_int = t_cross * factor ** sens_int
    both = t_cross * factor
    int_short = (b_int, scale_int * factor)
    ext_short = (b_ext, scale_ext * factor)
    assert close(cross_numeric(EXT, int_short), only_int, 1e-6)
    assert close(cross_numeric(ext_short, int_short), both, 1e-6)
    shifted[name] = (only_int, both)

# a lower intrinsic slope
slope_low = 2.5
t_slope = cross_formula(EXT, (slope_low, scale_int))
assert close(cross_numeric(EXT, (slope_low, scale_int)), t_slope, 1e-6)

# ---- printed numbers --------------------------------------------------
years = t_cross * constants.hour / constants.Julian_year
print(f"extrinsic slope {b_ext}, scale {scale_ext:.1e} h")
print(f"intrinsic slope {b_int}, scale {scale_int:.1e} h")
print(f"crossing of cumulative hazards: {t_cross:.0f} h")
print(f"the same in years: {years:.2f}")
print(f"log10 of crossing time in h: {np.log10(t_cross):.4f}")
print(f"crossing from integrated rates: {cross_numeric(EXT, INT):.0f} h")
print(f"crossing from {parts} simulated parts: {t_cross_sim:.0f} h")
print(f"common cumulative hazard: {h_cross:.4f}")
for t in table_times:
    print(f"t = {t:.0f} h: H_ext = {cum_formula(t, EXT):.4f}, "
          f"H_int = {cum_formula(t, INT):.4f}")
print(f"failed at crossing, one mode alone: {100 * alone:.1f} %")
print(f"failed at crossing, both modes: {100 * together:.1f} %")
print(f"  caused by extrinsic mode: {100 * caused_ext:.1f} %")
print(f"  caused by intrinsic mode: {100 * caused_int:.1f} %")
print(f"time to 1 % failed, both modes: {t_one_percent:.0f} h")
print(f"least total hazard rate at: {t_least:.0f} h")
print(f"equal hazard rates at: {t_rates:.0f} h")
print(f"equal numbers of caused failures at: {t_counts:.0f} h")
print(f"sensitivity to intrinsic scale: {sens_int:.2f}")
print(f"sensitivity to extrinsic scale: {sens_ext:.2f}")
print(f"crossing, chips of {cells} cells, simulated: {t_cross_area:.0f} h")
print(f"chips of {cells} cells failed at crossing: "
      f"{100 * chip_failed:.1f} %")
print("neglected effects (rough inputs):")
print(f"defective fraction {fraction}: crossing {t_fraction:.0f} h, "
      f"H = {cum_fraction(t_fraction):.4f}")
print(f"use at {temperature:.0f} K, warming {warming:.0f} K, "
      f"activation {activation} eV")
print(f"  life factor {factor_heat:.3f}")
print(f"  crossing, intrinsic only: {shifted['heat'][0]:.0f} h")
print(f"  crossing, both modes: {shifted['heat'][1]:.0f} h")
print(f"gap {gap:.0f} nm at {voltage:.1f} V, narrower by "
      f"{100 * narrowing:.0f} %, gamma {gamma:.0f} cm/MV")
print(f"  field {field:.3f} -> {field_narrow:.3f} MV/cm, "
      f"life factor {factor_gap:.3f}")
print(f"  crossing, intrinsic only: {shifted['gap'][0]:.0f} h")
print(f"  crossing, both modes: {shifted['gap'][1]:.0f} h")
print(f"intrinsic slope {slope_low}: crossing {t_slope:.0f} h")
print("done: every assertion held")
```

Output:

```
extrinsic slope 0.5, scale 1.0e+06 h
intrinsic slope 3.0, scale 1.0e+05 h
crossing of cumulative hazards: 63096 h
the same in years: 7.20
log10 of crossing time in h: 4.8000
crossing from integrated rates: 63096 h
crossing from 400000 simulated parts: 63013 h
common cumulative hazard: 0.2512
t = 10000 h: H_ext = 0.1000, H_int = 0.0010
t = 63096 h: H_ext = 0.2512, H_int = 0.2512
t = 100000 h: H_ext = 0.3162, H_int = 1.0000
failed at crossing, one mode alone: 22.2 %
failed at crossing, both modes: 39.5 %
  caused by extrinsic mode: 21.5 %
  caused by intrinsic mode: 18.0 %
time to 1 % failed, both modes: 101 h
least total hazard rate at: 17698 h
equal hazard rates at: 30813 h
equal numbers of caused failures at: 68660 h
sensitivity to intrinsic scale: 1.20
sensitivity to extrinsic scale: -0.20
crossing, chips of 4 cells, simulated: 62900 h
chips of 4 cells failed at crossing: 86.6 %
neglected effects (rough inputs):
defective fraction 0.1: crossing 24427 h, H = 0.0146
use at 378 K, warming 5 K, activation 0.7 eV
  life factor 0.755
  crossing, intrinsic only: 45060 h
  crossing, both modes: 47661 h
gap 30 nm at 1.0 V, narrower by 10 %, gamma 4 cm/MV
  field 0.333 -> 0.370 MV/cm, life factor 0.862
  crossing, intrinsic only: 52819 h
  crossing, both modes: 54408 h
intrinsic slope 2.5: crossing 56234 h
done: every assertion held
```
